# Atomic charges alone do not fix the potential step at a contact

**Q.** I want the potential step at a metal-semiconductor contact, and I think one number settles it. A zero-flux (Bader) analysis tells me how many electrons each metal atom gave away. I multiply that charge by the layer separation, divide by $\varepsilon_0$ and the area per atom, and have the step. The sign of the charge gives the direction of the dipole. What could be missing?

**A.** The distribution of charge inside each atom. To see how much it matters, we need a density for which everything can be worked out. What is the simplest contact you would accept?

**Q.** Two layers: metal M at $z=0$ and the first semiconductor layer S at $z=d$, with one atom of each per cell of area $A$.

**A.** Good. Let the charge be uniform in the plane, so that only $z$ matters. The ions are positive sheets of $N_M$ and $N_S$ elementary charges per cell, and $n(z)$ is the number of electrons per unit length in one cell. With $e>0$, the charge density is

$$\rho(z)=\frac{e}{A}\left[N_M\delta(z)+N_S\delta(z-d)-n(z)\right].$$

The cell is neutral, $\int n\,dz=N_M+N_S$, and there is no external field. I define the step as $\Delta\phi=\phi(+\infty)-\phi(-\infty)$, semiconductor side minus metal side.

In a real crystal $\rho$ also varies in the plane. Averaging Poisson's equation over a lateral period removes the lateral derivatives, so the derivation of the step below still holds for the averaged density. Atomic partitions do not in general follow from that average. Ours will be layer versions of the atomic rules.

**Q.** Then get the step without mentioning atoms.

**A.** Poisson's equation is $\phi''=-\rho/\varepsilon_0$. The field vanishes far to the left, so one integration gives

$$\phi'(z)=-\frac{R(z)}{\varepsilon_0},\qquad R(z)=\int_{-\infty}^{z}\rho(z')\,dz'.$$

Neutrality makes $R$ vanish on the far right as well. Integrate again, by parts, using $R'=\rho$:

$$\Delta\phi=-\frac1{\varepsilon_0}\int R\,dz
=-\frac1{\varepsilon_0}\Big[zR\Big]_{-\infty}^{\infty}+\frac1{\varepsilon_0}\int z\rho\,dz .$$

The boundary term is zero because the density decays fast enough. Inserting $\rho$,

$$\Delta\phi=\frac{e}{\varepsilon_0A}\,p,\qquad p=N_Sd-\int z\,n(z)\,dz .$$

Here $p$ is the cell dipole in units of $e$ times length. Neutrality also makes it independent of the origin: shifting $z$ by a constant adds that constant times $\int\rho\,dz=0$. No rule for dividing electrons among atoms has entered.

**Q.** But I can divide them afterwards. Where does my formula come out?

**A.** Choose weights $w_M(z)$ and $w_S(z)$, neither negative, with $w_M+w_S=1$ everywhere. Atom $i$ at $Z_i$ owns the density $w_in$. Its charge and internal dipole are

$$Q_i=N_i-\int w_in\,dz,\qquad \mu_i=-\int(z-Z_i)\,w_in\,dz .$$

A positive $Q_i$ means that electrons were lost. Since the weights sum to one,

$$-\int zn\,dz=-\sum_i\int\left[(z-Z_i)+Z_i\right]w_in\,dz
=\sum_i\mu_i-\sum_iZ_i(N_i-Q_i).$$

Adding the ionic term $\sum_iZ_iN_i=N_Sd$ cancels the $N_i$ and leaves

$$p=\sum_iZ_iQ_i+\sum_i\mu_i=Q_Sd+\mu_M+\mu_S,\qquad Q_S=-Q_M .$$

Your formula is the first term. It is the whole answer if $\mu_M+\mu_S=0$.

**Q.** Could a different partition change the sum?

**A.** Change $w_M$ by $\Delta w$, and hence $w_S$ by $-\Delta w$. Then $\Delta Q_S=\int\Delta w\,n\,dz$, while

$$\Delta\mu_M+\Delta\mu_S=-\int z\,\Delta w\,n\,dz+\int(z-d)\,\Delta w\,n\,dz=-d\,\Delta Q_S .$$

The change in the charge term is cancelled by the change in the internal dipoles. A partition decides how the dipole is booked, not how large it is.

**Q.** That permits small differences in bookkeeping. Surely two sensible partitions agree on who gained electrons?

**A.** Let us test that on one density. Let $g(z;c,s)$ be a normalized Gaussian with center $c$ and standard deviation $s$. Start from two neutral layers and add a deformation:

$$n=n_M^0+n_S^0+\delta n,\quad n_M^0=N_Mg(z;0,s_M),\quad n_S^0=N_Sg(z;d,s_S),$$
$$\delta n=\eta\left[g(z;z_1,s)-g(z;z_2,s)\right].$$

The deformation removes $\eta$ electrons from around $z_2$ in the gap and puts them around $z_1$, near the metal. It imitates Pauli push-back, in which the closed-shell density of one side drives the metal's tail back.

I take $N_M=1$, $N_S=2$, $d=0.30$ nm, $A=0.072$ nm², $s_M=0.10$ nm, $s_S=0.06$ nm, $\eta=0.020$, $z_1=0.04$ nm, $z_2=0.18$ nm and $s=0.04$ nm. The density stays positive. These are model choices, not the output of a self-consistent calculation.

**Q.** The step first, then.

**A.** The first moment of the electrons is $N_Sd+\eta(z_1-z_2)$, because each Gaussian contributes its center. Hence

$$p=\eta(z_2-z_1)=0.020\times0.14\ \text{nm}=0.0028\ e\,\text{nm},$$

or 0.134 D. With $e/\varepsilon_0=18.095$ V nm, the prefactor is $18.095/0.072=251.3$ V/nm, so

$$\Delta\phi=251.3\times0.0028=0.704\ \text{V}.$$

Solving Poisson's equation for this density by finite differences, without the dipole formula, also gives 0.704 V. Electrons moved toward the metal, so the semiconductor side has the higher potential. An electron's potential energy there is lower by 0.704 eV.

**Q.** Now my zero-flux charge.

**A.** The dividing surface must have no density gradient along its normal. For our planar density, that means a plane with $dn/dz=0$, at the minimum between the two layers. It lies at $z^*=0.1483$ nm. The weight $w_M$ is one to its left and zero to its right.

Write $F(x)$ for the cumulative standard normal distribution. Integrating the three parts of $n$ up to $z^*$ gives

$$Q_M=N_M\left[1-F\!\left(\tfrac{z^*}{s_M}\right)\right]-N_SF\!\left(\tfrac{z^*-d}{s_S}\right)
-\eta\left[F\!\left(\tfrac{z^*-z_1}{s}\right)-F\!\left(\tfrac{z^*-z_2}{s}\right)\right].$$

The first term is the metal tail lying in the S basin, the second is the S tail lying in the M basin, and the third is what push-back returns to the M basin:

$$Q_M=0.06903-0.01146-0.01565=+0.04192 .$$

The metal appears to have lost 0.042 electrons per atom, or $+9.3$ μC/cm².

**Q.** So electrons went from the metal to the semiconductor.

**A.** Ask the Hirshfeld partition before deciding. It shares the density at each point in proportion to the neutral reference layers:

$$w_M=\frac{n_M^0}{n_M^0+n_S^0}.$$

Multiplying $w_M$ by the reference sum returns $n_M^0$, whose integral is $N_M$. Therefore

$$Q_M=N_M-\int w_M(n_M^0+n_S^0)\,dz-\int w_M\,\delta n\,dz=-\int w_M\,\delta n\,dz .$$

The reference tails have dropped out. If $\langle w_M\rangle_{1,2}$ are averages over the two deformation Gaussians,

$$Q_M=-\eta\left(\langle w_M\rangle_1-\langle w_M\rangle_2\right).$$

At the centers themselves, $w_M(z_1)=0.9997$ and $w_M(z_2)=0.305$, which would give $-0.0139$. Averaging over the finite widths gives $Q_M=-0.0121$, or $-2.7$ μC/cm². Now the metal has gained electrons.

**Q.** The same density, and the transfer has changed sign. Which dipole does each predict?

**A.** Multiply each part of $p$ by 251.3 V/nm:

| Partition | $Q_M$ | Charge term (V) | Internal dipoles (V) | Sum (V) |
|---|---:|---:|---:|---:|
| Zero-flux | +0.0419 | −3.160 | +3.864 | +0.704 |
| Hirshfeld | −0.0121 | +0.912 | −0.208 | +0.704 |

Your recipe, applied to the zero-flux charge, gives the wrong sign and a magnitude about 4.5 times too large. The complete sum gives the Poisson step in both rows.

**Q.** What is the large internal dipole in the zero-flux case? The reference clouds were symmetric.

**A.** They were, until the plane cut them. The M basin lacks the right-hand tail of the metal cloud. Since the full cloud has zero first moment about $z=0$, removing that tail contributes $+\int_{z^*}^{\infty}z\,n_M^0\,dz$ to $\mu_M$. That is positive. The removed tail now belongs to S, and most of it lies to the left of the S nucleus, where an electron contributes positively to $\mu_S$. Including all contributions,

$$\mu_M=+0.01155,\qquad \mu_S=+0.00382\quad(e\,\text{nm}).$$

The charge term is $Q_Sd=-0.01257\ e$ nm, and the three add to $0.0028\ e$ nm. The internal dipoles compensate for treating a spread-out tail as a point charge on the other atom.

**Q.** Then some of my "transfer" was present before the layers interacted?

**A.** Set $\delta n=0$ and keep everything else fixed. Both clouds are centered on their ions, so $p=0$ and the step is zero. The minimum moves to 0.1448 nm, and the zero-flux charge is $Q_M=+0.0640$. Your recipe would assign this unpolarized superposition a step of

$$-251.3\times0.0640\times0.30\approx-4.8\ \text{V}.$$

The Hirshfeld charge is zero here, by the cancellation above. When push-back is switched on, the zero-flux charge falls from 0.0640 to 0.0419. That change does have the sign of a movement toward the metal, although the charge itself stays positive.

**Q.** So I should switch to Hirshfeld charges and keep my recipe?

**A.** In this example the sign would be right, but 0.912 V is 30% above the Poisson step. More seriously, no recipe that uses these charges alone can work. I can keep both sets of charges and remove the step.

**Q.** How, if the charges do not change?

**A.** By moving electrons within the metal atom. Take

$$f(z)=(1-u^2)^3\ \text{for}\ |u|<1,\quad f=0\ \text{otherwise},\qquad u=\frac{z+0.05\ \text{nm}}{0.10\ \text{nm}},$$

and replace $n$ by $n-\kappa f'$. The bump extends from $-0.15$ to $+0.05$ nm, inside the M basin. Since $f$ vanishes at both ends, $\int f'\,dz=0$, and no electrons are added. The dipole changes by

$$\Delta p=+\kappa\int zf'\,dz=-\kappa\int f\,dz,$$

where the last step is an integration by parts. The area of the bump is

$$\int f\,dz=0.10\int_{-1}^{1}(1-3u^2+3u^4-u^6)\,du=0.10\times\frac{32}{35}=0.0914\ \text{nm}.$$

Choosing $\kappa=0.0028/0.0914=0.0306$ makes the total dipole zero. The numerical Poisson step is then 0.0000 V.

**Q.** Does the dividing plane move?

**A.** No. The density near $z^*$ is untouched, and the modified density still has one minimum between two maxima. The number of electrons in each basin is unchanged, so the zero-flux charge remains $+0.0419$.

For Hirshfeld the weights are fixed by the references, and the charge changes by $\kappa\int w_Mf'\,dz=-\kappa\int w_M'f\,dz$. This is small because $w_M$ is nearly constant under the bump. The charge remains $-0.0121$ to the digits quoted.

So one density can have two opposite charges, and two densities with different steps can share the same charges. The second density is an electrostatic counterexample; I do not claim that it is the ground state for the same ions.

**Q.** Is the sign conflict unavoidable whenever a metal has a diffuse tail?

**A.** No. Vary $s_M$ and hold all other parameters fixed. Each width defines a new density, but $s_M$ does not enter $p=\eta(z_2-z_1)$, so the step stays at 0.704 V:

| $s_M$ (nm) | Zero-flux $Q_M$ | Hirshfeld $Q_M$ |
|---:|---:|---:|
| 0.070 | −0.0089 | −0.0146 |
| 0.085 | +0.0118 | −0.0131 |
| 0.100 | +0.0419 | −0.0121 |

At 0.070 nm the signs agree. In this model they are opposite when two conditions hold together: the net reference tail crossing the plane exceeds the push-back gain of the M basin, and $\langle w_M\rangle_1>\langle w_M\rangle_2$. The first makes the zero-flux charge positive, and the second makes the Hirshfeld charge negative.

**Q.** There must be a limit in which my original picture is right.

**A.** There is. Suppose the two electron clouds do not overlap and each is centered on its ion. Let M have lost $t$ electrons and S have gained them. Any cut through the empty region gives $Q_M=t$. If each neutral reference cloud covers its own layer's electrons and does not reach the other layer's, the Hirshfeld weights are one on the M cloud and zero on the S cloud, so they give the same charge. Both internal dipoles vanish, and

$$\Delta\phi=-\frac{e\,t\,d}{\varepsilon_0A}.$$

This is your recipe. The two conditions together guarantee it, although all it strictly requires is that the internal dipoles sum to zero. Overlap can make the charge depend on the partition, and polarization of a cloud can add a dipole even when there is no overlap.

**Q.** Suppose I only want the Schottky barrier. Does the distinction survive there?

**A.** It enters directly. Take flat bands, and let the isolated metal have work function $W$ and the isolated semiconductor electron affinity $\chi$. Assume that contact shifts the levels rigidly by the additional step $\Delta\phi$. Put the vacuum level on the metal side at zero. The Fermi level is at $-W$, the semiconductor's vacuum level at $-e\Delta\phi$, and its conduction-band edge at $-e\Delta\phi-\chi$. The electron barrier is therefore

$$\Phi_n=(-e\Delta\phi-\chi)-(-W)=W-\chi-e\Delta\phi .$$

Our density lowers the barrier by 0.70 eV relative to $W-\chi$. The zero-flux charge term alone would raise it by 3.16 eV. If contact creates new interface states or changes the semiconductor's bands, the rigid shift fails and the levels must be computed in the joined system.

**Q.** What should I extract from a first-principles calculation, then?

**A.** For the additional step, subtract the densities of the isolated metal and semiconductor, each held at the atomic positions it has in the contact. Average the difference over the plane and take its first moment. If $\Delta n(z)$ is that difference per cell, the ions cancel and

$$\Delta\phi=-\frac{e}{\varepsilon_0A}\int z\,\Delta n(z)\,dz .$$

This assumes a neutral slab with $\Delta n$ vanishing on both sides and no artificial field from periodic images. In our model $\Delta n=\delta n$, and the formula returns 0.704 V. If you use this step in the barrier formula, take $W$ and $\chi$ from the same fragments, at the same fixed atomic positions, and measure each from the vacuum level outside the face that will form the contact. The two faces of a slab can have different values. You can still report atomic charges, with their partition named, to compare similar structures. They are not a substitute for this integral.

**Q.** How close is your example to a contact I might make?

**A.** The spacing and the metal area are in the rough regime of gold on MoS₂: a van der Waals gap of about 0.3 nm and about 0.07 nm² per surface metal atom. The rest is much simpler than that contact. The real layers are not matched one atom to one; a MoS₂ cell has an area of roughly 0.09 nm². Two electrons in one Gaussian do not describe a sulfur layer. The amount $\eta$ was chosen, so 0.70 V is a property of the model and not a prediction for gold on MoS₂.

Real contacts also break the assumption of one fixed, clean gap. Suppose push-back is proportional to the overlap of the reference clouds, $\int g(z;0,s_M)\,g(z;d,s_S)\,dz\propto\exp[-d^2/2(s_M^2+s_S^2)]$, with $z_1$ and $z_2$ held fixed. Widening the gap from 0.30 to 0.31 nm multiplies the step by

$$\exp\left[-\frac{0.31^2-0.30^2}{2(0.10^2+0.06^2)}\right]\approx0.80,$$

a change of $-0.14$ V.

**Q.** And charge trapped in the semiconductor?

**A.** Put $10^{12}$ electrons per cm² on the S plane, balance them on the metal plane, and hold the rest of the density fixed. That is 0.01 nm⁻², and the change is

$$-18.095\times0.01\times0.30=-0.054\ \text{V}.$$

It is linear in the sheet density, so $10^{13}$ cm⁻² would give about $-0.54$ V, comparable with the original step. Here your parallel-plate formula is legitimate, because the added charge was specified as two separate sheets and nothing else was allowed to respond. In a real contact the other electrons polarize in the field of the sheets, which normally makes the change smaller.

**Q.** Your layers are also uniform and infinite.

**A.** For lateral structure, modulate the deformation charge fully with one cosine of wave number $25.2$ nm⁻¹, that of a hexagonal layer with this cell area. At 0.30 nm beyond S the potential ripple is about $4\times10^{-6}$ V. This estimate covers the deformation charge alone. The ions and the layers' own electrons can add a much larger ripple, even for spherical atoms. Neutral S atoms on this lattice give about $5\times10^{-6}$ V between top and hollow sites at this height if their clouds are Gaussian, but about $10^{-3}$ V if they decay exponentially with the same $\langle z^2\rangle$. Nonspherical atoms and slow variations such as a moiré pattern or patches are not included either.

For finite size, consider a free circular dipole patch of radius $R$. Between points at heights $\pm h$ on its axis, the fraction of the full step is

$$\int_0^R\frac{h\,r\,dr}{(r^2+h^2)^{3/2}}=1-\frac{h}{\sqrt{R^2+h^2}} .$$

For $R=50$ nm and $h=1$ nm the reduction is 2.0%. The numerical output lists these estimates with the charges and dipoles.

**Q.** Then when someone tells me that the metal is positive, I should first ask by which partition.

**A.** Yes, and then ask for the internal dipoles as well. Without them, the charge leaves even the sign of the step open.

## Calculated quantities

```
Area per cell: 0.072 nm^2; gap d: 0.30 nm
Electrons N_M, N_S: 1, 2 per cell
Widths of M and S layers: 0.10, 0.06 nm
Electrons moved by push-back: 0.020 per cell
Moved from z2 = 0.18 nm to z1 = 0.04 nm
Width of each deformation Gaussian: 0.04 nm
e/eps0: 18.0951 V nm; e/(eps0 A): 251.32 V/nm
Cell dipole p: 0.00280 e nm = 0.1345 D
Poisson step (S side minus M side): 0.7037 V
Dipole-formula step: 0.7037 V
Zero-flux plane z*: 0.1483 nm
Zero-flux Q_M, Q_S: +0.04192, -0.04192 e
Zero-flux Q_M/A: +9.33 uC/cm^2
Zero-flux charge term Q_S d: -0.01257 e nm
Zero-flux mu_M, mu_S: +0.01155, +0.00382 e nm
Zero-flux step from charges: -3.1603 V
Zero-flux step from internal dipoles: +3.8640 V
Zero-flux summed step: +0.7037 V
Hirshfeld Q_M, Q_S: -0.01209, +0.01209 e
Hirshfeld Q_M/A: -2.69 uC/cm^2
Hirshfeld charge term Q_S d: +0.00363 e nm
Hirshfeld mu_M, mu_S: +0.00038, -0.00121 e nm
Hirshfeld step from charges: +0.9118 V
Hirshfeld step from internal dipoles: -0.2081 V
Hirshfeld summed step: +0.7037 V
M tail beyond z*: 0.06903 electrons
S tail before z*: 0.01146 electrons
Push-back gain of M basin: 0.01565 electrons
Push-back gain of M seen by Hirshfeld: 0.01209 electrons
Hirshfeld weight w_M at z1, z2: 0.9997, 0.3049
Control, no deformation: step 0.0000 V
Control zero-flux plane: 0.1448 nm
Control Q_M: zero-flux +0.06403 e, Hirshfeld 0.00000 e
Converse bump: center -0.05 nm, half-width 0.10 nm
Converse kappa: 0.03062 (electrons)
Converse density: step 0.0000 V
Converse Q_M: zero-flux +0.04192 e, Hirshfeld -0.01209 e
M width 0.070 nm: zero-flux Q_M -0.00895 e, Hirshfeld -0.01458 e, step 0.7037 V
M width 0.085 nm: zero-flux Q_M +0.01178 e, Hirshfeld -0.01313 e, step 0.7037 V
M width 0.100 nm: zero-flux Q_M +0.04192 e, Hirshfeld -0.01209 e, step 0.7037 V
Gap +0.01 nm, overlap scaling: -0.1414 V
Electron sheet 1e+12 cm^-2 on S: -0.0543 V
Lateral period: 0.2883 nm; wave number 25.16 1/nm
Corrugation 0.30 nm beyond S: 4.14e-06 V
Patch radius 50 nm, height 1 nm: step reduced by 2.00 %
```
